# The A, B and C terms of magnetic circular dichroism in atoms: a program that tests the result

```python
"""Magnetic circular dichroism (MCD): test of the A, B and C terms.

Result under test, to first order in b = mu_B * B (light along the field, z):
  S_plus - S_minus = b * [ A*(-f') + (B + C/kT)*f ],  (S_plus+S_minus)/2 = D*f
S_plus/S_minus: line strength for positive/negative helicity, where the
cross-section is 4 pi^2 omega S / c; f: normalized line shape; the Zeeman
operator is b*M with M = L_z + 2 S_z.  Closed forms are tested for the
atomic transitions singlet S -> singlet P and doublet S -> doublet P.
Hartree atomic units throughout, except for tesla and kelvin inputs.
"""
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import lpmv


def angular_momentum(j):
    """Matrices (x, y, z) in the basis m = j, j-1, ..., -j."""
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)])


def shell(l, s):
    """Orbital and spin operators of a shell with orbital l and spin s."""
    orb, spin = angular_momentum(l), angular_momentum(s)
    one_l, one_s = np.eye(orb.shape[1]), np.eye(spin.shape[1])
    return (np.array([np.kron(o, one_s) for o in orb]),
            np.array([np.kron(one_l, q) for q in spin]))


def dot(u, v):
    return sum(p @ q for p, q in zip(u, v))


def harmonic(l, m, cos_t, phi):
    k = abs(m)
    norm = np.sqrt((2*l + 1) / (4*np.pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, cos_t) * np.exp(1j * k * phi)
    return y if m >= 0 else (-1)**k * y.conj()


def dipole(l_up, l_low, s):
    """Angular matrices of (x+iy)/sqrt2 and (x-iy)/sqrt2 by quadrature."""
    nodes, weights = np.polynomial.legendre.leggauss(12)
    phi = 2 * np.pi * np.arange(16) / 16
    cos_t, ph = np.meshgrid(nodes, phi, indexing="ij")
    w = weights[:, None] * (2 * np.pi / 16)
    result = []
    for sign in (1, -1):
        op = np.sqrt(1 - cos_t**2) * np.exp(1j * sign * ph) / np.sqrt(2)
        mat = [[np.sum(w * harmonic(l_up, mu, cos_t, ph).conj() * op
                       * harmonic(l_low, ml, cos_t, ph))
                for ml in range(l_low, -l_low - 1, -1)]
               for mu in range(l_up, -l_up - 1, -1)]
        result.append(np.kron(np.array(mat), np.eye(int(2*s + 1))))
    return result


def levels(h):
    """Distinct energies of h with the projectors on their eigenspaces."""
    e, v = np.linalg.eigh(h)
    cuts = [0] + [i for i in range(1, len(e)) if e[i] - e[i-1] > 1e-8] + [len(e)]
    return [(e[p:q].mean(), v[:, p:q] @ v[:, p:q].conj().T)
            for p, q in zip(cuts[:-1], cuts[1:])]


def tr(*mats):
    return np.trace(np.linalg.multi_dot(mats)).real


def resolvent(all_levels, k):
    zero = np.zeros_like(all_levels[k][1])
    return sum((p / (e - all_levels[k][0])
                for i, (e, p) in enumerate(all_levels) if i != k), zero)


def mcd_terms(model):
    """Derived formulas: one dictionary for each excited level."""
    h_low, m_low, h_up, m_up, dip = model
    low, up = levels(h_low), levels(h_up)
    e_a, p_a = low[0]
    g = np.trace(p_a).real
    r_a = resolvent(low, 0)
    out = []
    for k, (e_j, p_j) in enumerate(up):
        r_j = resolvent(up, k)
        t = dict(E=e_j - e_a, D=0., A=0., C=0., B_up=0., B_low=0.)
        for sign, d in zip((1, -1), dip):
            seen_up = d @ p_a @ d.conj().T
            seen_low = d.conj().T @ p_j @ d
            ground = tr(p_a, m_low, p_a, seen_low) / g
            t["D"] += tr(p_j, seen_up) / (2 * g)
            t["A"] += sign * (tr(p_j, m_up, p_j, seen_up) / g - ground)
            t["C"] -= sign * ground
            t["B_up"] -= sign * 2 * tr(r_j, m_up, p_j, seen_up) / g
            t["B_low"] -= sign * 2 * tr(r_a, m_low, p_a, seen_low) / g
        t["B"] = t["B_up"] + t["B_low"]
        out.append(t)
    return out


def gauss(x, width):
    return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


def linear_mcd(terms, omega, width, kt):
    """Derived line shape, per unit b."""
    total = 0
    for t in terms:
        x = omega - t["E"]
        total = total + (t["A"] * x / width**2 + t["B"] + t["C"] / kt) * gauss(x, width)
    return total


def exact_sticks(model, b, kt):
    """Diagonalization in the field: energies and S_plus - S_minus strengths."""
    h_low, m_low, h_up, m_up, dip = model
    g = int(round(np.trace(levels(h_low)[0][1]).real))
    e_l, v_l = np.linalg.eigh(h_low + b * m_low)
    e_u, v_u = np.linalg.eigh(h_up + b * m_up)
    e_l, v_l = e_l[:g], v_l[:, :g]
    pop = np.exp(-(e_l - e_l[0]) / kt)
    pop /= pop.sum()
    amp = [abs(v_u.conj().T @ d @ v_l)**2 for d in dip]
    return (e_u[:, None] - e_l).ravel(), ((amp[0] - amp[1]) * pop).ravel()


def exact_mcd(model, omega, width, b, kt):
    e, s = exact_sticks(model, b, kt)
    return gauss(np.asarray(omega)[..., None] - e, width) @ s


def atom(spin, radial, splitting):
    """S -> P atom; excited energies are measured from the P centroid."""
    l_s, s_s = shell(0, spin)
    l_p, s_p = shell(1, spin)
    return (0 * l_s[2], l_s[2] + 2 * s_s[2], 2 * splitting / 3 * dot(l_p, s_p),
            l_p[2] + 2 * s_p[2], [radial * d for d in dipole(1, 0, spin)])


# Prefactor and helicity rule: short circular pulse on an S -> P atom
c_light = 1 / const.fine_structure
dp, dm = [d[:, 0] for d in dipole(1, 0, 0)]
x_el, y_el = (dp + dm) / np.sqrt(2), (dp - dm) / (1j * np.sqrt(2))
gap, carrier, tau, field = 0.1, 0.105, 100.0, 1e-5


def pulse(t):
    env = field * np.exp(-t**2 / (2 * tau**2))
    return env * np.cos(carrier * t), env * np.sin(carrier * t)


def motion(t, y):
    ex, ey = pulse(t)
    v = (x_el * ex + y_el * ey) * np.exp(1j * gap * t)
    return -1j * np.concatenate(([np.vdot(v, y[1:])], v * y[0]))


run = solve_ivp(motion, (-700, 700), np.array([1, 0, 0, 0], complex),
                rtol=1e-9, atol=1e-13, max_step=5)
pop_pulse = abs(run.y[1:, -1])**2
times = np.linspace(-700, 700, 2801)
dt = times[1] - times[0]
e_t = np.array(pulse(times))


def fluence_density(w):
    ft = (e_t * np.exp(1j * w * times)).sum(axis=1) * dt
    return c_light / (4 * np.pi**2) * np.sum(abs(ft)**2)


w_grid = np.linspace(0, 0.25, 501)
fluence = sum(fluence_density(w) for w in w_grid) * (w_grid[1] - w_grid[0])
assert abs(fluence / (c_light / (4*np.pi) * np.sum(e_t**2) * dt) - 1) < 1e-5
strength = mcd_terms(atom(0, 1.0, 0.0))[0]["D"]
absorbed = 4 * np.pi**2 * gap / c_light * strength * fluence_density(gap)
pulse_ratio = gap * pop_pulse[0] / absorbed
assert abs(pulse_ratio - 1) < 1e-4
assert pop_pulse[2] < 1e-6 * pop_pulse[0]

# General formulas: low-symmetry p -> d model with spin-orbit coupling
def crystal(l, zeta, a, r, q):
    lo, so = shell(l, 0.5)
    h = (zeta * dot(lo, so) + a * lo[2] @ lo[2] + r * (lo[0] @ lo[0] - lo[1] @ lo[1])
         + q * (lo[0] @ lo[2] + lo[2] @ lo[0]))
    return h, lo[2] + 2 * so[2]


general = (*crystal(1, 1.0, 0.8, 0.5, 0.3), *crystal(2, 0.6, 0.5, 0.35, 0.2),
           dipole(2, 1, 0.5))
gen_terms = mcd_terms(general)
kt_g, width_g, b_g = 0.7, 0.3, 1e-5
grid = np.linspace(min(t["E"] for t in gen_terms) - 1,
                   max(t["E"] for t in gen_terms) + 1, 301)
formula = linear_mcd(gen_terms, grid, width_g, kt_g)
direct = (exact_mcd(general, grid, width_g, b_g, kt_g)
          - exact_mcd(general, grid, width_g, -b_g, kt_g)) / (2 * b_g)
general_error = np.max(abs(formula - direct)) / np.max(abs(direct))
assert general_error < 1e-6
assert np.max(abs(exact_mcd(general, grid, width_g, 0.0, kt_g))) < 1e-12
assert abs(tr(levels(general[0])[0][1], general[1])) < 1e-12
for key in ("A", "C", "B_up", "B_low"):
    assert max(abs(t[key]) for t in gen_terms) > 1e-3

# Atomic coefficients against the closed forms
radial, center, split, width = 3.0, 0.1, 0.002, 0.0002
D_unit = radial**2 / 3
singlet, doublet = atom(0, radial, 0.0), atom(0.5, radial, split)
one = mcd_terms(singlet)[0]
half, three = mcd_terms(doublet)
assert np.allclose([one[k] for k in "DABC"], [D_unit, 2*D_unit, 0, 0], atol=1e-10)
assert np.allclose([half["D"] / D_unit, half["A"] / half["D"],
                    half["B"] * split / half["D"], half["C"] / half["D"]],
                   [1/3, 8/3, 4/3, 2], atol=1e-9)
assert np.allclose([three["D"] / D_unit, three["A"] / three["D"],
                    three["B"] * split / three["D"], three["C"] / three["D"]],
                   [2/3, 7/3, -2/3, -1], atol=1e-9)
assert abs(three["E"] - half["E"] - split) < 1e-12

# Moments for any splitting, from diagonalization in a weak field
moments = []
for ratio in (0.1, 1.0, 3.0, 6.0):
    e, s = exact_sticks(atom(0.5, 1.0, ratio), 1e-5, 1.0)
    moments.append((ratio, np.sum(e * s) / 1e-5 * 3))
    assert abs(np.sum(s)) / 1e-5 < 1e-6
    assert abs(moments[-1][1] - 2 * (1 - ratio / 3)) < 1e-5

# Unresolved doublet: a single derivative with a temperature-dependent size
wide = 100.0
x = np.linspace(-300, 300, 201)
blurred = exact_mcd(atom(0.5, 1.0, 1.0), x, wide, 1e-4, 1.0) / 1e-4
single = 2 / 3 * (1 - 1 / 3) * x / wide**2 * gauss(x, wide)
unresolved_error = np.max(abs(blurred - single)) / np.max(abs(single))
assert unresolved_error < 0.02

# Worked example
hartree = const.physical_constants["Hartree energy"][0]
bohr_magneton = const.physical_constants["Bohr magneton"][0]
tesla, kelvin = 1.0, 10.0
b = bohr_magneton * tesla / hartree
kt = const.k * kelvin / hartree
peak = gauss(0.0, width)
print(f"pulse test, absorbed energy / cross-section formula: {pulse_ratio:.6f}")
print(f"p->d model, max relative error of A+B+C formula: {general_error:.1e}")
print(f"unresolved doublet, linewidth/splitting = {wide:.0f}: error {unresolved_error:.1e}")
for ratio, mom in moments:
    print(f"first moment/(b D) at splitting/kT = {ratio:.1f}: {mom:.4f}")
print(f"radial integral R = {radial:.1f} a0; D = R^2/3 = {D_unit:.3f} a0^2")
print(f"mean transition energy = {center:.3f} hartree")
print(f"spin-orbit splitting = {split:.4f} hartree")
print(f"Gaussian standard deviation = {width:.4f} hartree")
print(f"field = {tesla:.1f} T; b = mu_B B = {b:.4e} hartree")
print(f"temperature = {kelvin:.0f} K; kT = {kt:.4e} hartree; b/kT = {b/kt:.5f}")
sigma_peak = 4 * np.pi**2 * center / c_light * one["D"] * peak
print(f"singlet: zero-field peak cross-section = {sigma_peak:.1f} a0^2")
print("MCD signals below: (S+ - S-) / zero-field peak of that line, in percent")
for name, model, t in (("1S->1P", singlet, one), ("2S->2P(1/2)", doublet, half),
                       ("2S->2P(3/2)", doublet, three)):
    print(f"{name}: line centre {center + t['E']:.6f} hartree, D = {t['D']:.4f} a0^2")
    print(f"  A/D = {t['A']/t['D']:.4f}, B/D = {t['B']/t['D']:.2f} /hartree, "
          f"C/D = {t['C']/t['D']:.4f}")
    scale = 100 * b / t["D"] * np.exp(-0.5)
    parts = [scale * t["A"] / width, scale * t["B"], scale * t["C"] / kt]
    norm = 100 / (t["D"] * peak)
    above, below = [norm * exact_mcd(model, t["E"] + q * width, width, b, kt)
                    for q in (1, -1)]
    print(f"  centre + 1 s.d.: A {parts[0]:.4f}, B {parts[1]:.4f}, C {parts[2]:.4f} %")
    print(f"  centre + 1 s.d.: sum {sum(parts):.4f} %, exact {above:.4f} %")
    print(f"  centre - 1 s.d.: sum {sum(parts[1:]) - parts[0]:.4f} %, exact {below:.4f} %")
    assert abs(sum(parts) - above) < 0.01 * max(map(abs, parts))
    assert abs(sum(parts[1:]) - parts[0] - below) < 0.01 * max(map(abs, parts))
for temp in (1.0, 10.0, 100.0):
    kt_t = const.k * temp / hartree
    print(f"line centres at {temp:.0f} K: b/kT = {b/kt_t:.5f}, tanh = {np.tanh(b/kt_t):.5f}")
    for name, t in (("1/2", half), ("3/2", three)):
        exact = exact_mcd(doublet, t["E"], width, b, kt_t) / (t["D"] * peak)
        linear = b * (t["B"] + t["C"] / kt_t) / t["D"]
        saturated = (b * t["B"] + t["C"] * np.tanh(b / kt_t)) / t["D"]
        assert abs(exact - saturated) < 1e-3 * abs(saturated)
        print(f"  J={name}: linear {100*linear:.3f} %, with tanh {100*saturated:.3f} %, "
              f"exact {100*exact:.3f} %")
print("PASS")
```

It prints:

```
pulse test, absorbed energy / cross-section formula: 1.000000
p->d model, max relative error of A+B+C formula: 4.4e-10
unresolved doublet, linewidth/splitting = 100: error 1.4e-03
first moment/(b D) at splitting/kT = 0.1: 1.9333
first moment/(b D) at splitting/kT = 1.0: 1.3333
first moment/(b D) at splitting/kT = 3.0: 0.0000
first moment/(b D) at splitting/kT = 6.0: -2.0000
radial integral R = 3.0 a0; D = R^2/3 = 3.000 a0^2
mean transition energy = 0.100 hartree
spin-orbit splitting = 0.0020 hartree
Gaussian standard deviation = 0.0002 hartree
field = 1.0 T; b = mu_B B = 2.1272e-06 hartree
temperature = 10 K; kT = 3.1668e-05 hartree; b/kT = 0.06717
singlet: zero-field peak cross-section = 172.4 a0^2
MCD signals below: (S+ - S-) / zero-field peak of that line, in percent
1S->1P: line centre 0.100000 hartree, D = 3.0000 a0^2
  A/D = 2.0000, B/D = 0.00 /hartree, C/D = 0.0000
  centre + 1 s.d.: A 1.2902, B 0.0000, C 0.0000 %
  centre + 1 s.d.: sum 1.2902 %, exact 1.2902 %
  centre - 1 s.d.: sum -1.2902 %, exact -1.2902 %
2S->2P(1/2): line centre 0.098667 hartree, D = 1.0000 a0^2
  A/D = 2.6667, B/D = 666.67 /hartree, C/D = 2.0000
  centre + 1 s.d.: A 1.7203, B 0.0860, C 8.1483 %
  centre + 1 s.d.: sum 9.9546 %, exact 9.9423 %
  centre - 1 s.d.: sum 6.5140 %, exact 6.5019 %
2S->2P(3/2): line centre 0.100667 hartree, D = 2.0000 a0^2
  A/D = 2.3333, B/D = -333.33 /hartree, C/D = -1.0000
  centre + 1 s.d.: A 1.5052, B -0.0430, C -4.0742 %
  centre + 1 s.d.: sum -2.6119 %, exact -2.6059 %
  centre - 1 s.d.: sum -5.6224 %, exact -5.6161 %
line centres at 1 K: b/kT = 0.67171, tanh = 0.58611
  J=1/2: linear 134.485 %, with tanh 117.363 %, exact 117.351 %
  J=3/2: linear -67.242 %, with tanh -58.682 %, exact -58.681 %
line centres at 10 K: b/kT = 0.06717, tanh = 0.06707
  J=1/2: linear 13.576 %, with tanh 13.556 %, exact 13.555 %
  J=3/2: linear -6.788 %, with tanh -6.778 %, exact -6.778 %
line centres at 100 K: b/kT = 0.00672, tanh = 0.00672
  J=1/2: linear 1.485 %, with tanh 1.485 %, exact 1.485 %
  J=3/2: linear -0.743 %, with tanh -0.743 %, exact -0.743 %
PASS
```
